# Distribution of threshold shifts from Poisson-many exponential charge steps

## Result

Bias stress fills traps in the gate stack of a small transistor. Let $V\ge 0$ be the magnitude of the threshold shift this causes in one device, measured from that device's own threshold before stress. If the number of captured charges is Poisson-distributed with mean $N$, and each charge adds an independent, exponentially distributed step of mean $\eta$, the probability density of $V$ over many nominally equal devices is

$$
f(v)=e^{-N}\delta(v)+e^{-N-v/\eta}\sqrt{\frac{N}{\eta v}}\;I_1\!\left(2\sqrt{\frac{Nv}{\eta}}\right),\qquad v\ge 0, \tag{1}
$$

and $f(v)=0$ for $v<0$. Here $I_1$ is the modified Bessel function of first order, and the delta peak counts with its full weight at $v=0$. The peak represents devices that captured nothing. The second term, called the regular part below, carries the remaining probability $1-e^{-N}$.

Two assumptions about the device stand behind (1). All steps have the same sign, so charges present before stress, whose loss would give negative shifts, are left out. The exponential step law is a model of how unevenly single charges act on a channel whose current follows a random potential; it does not follow from electrostatics alone.

## First derivation: counting charges at the moment of reading

**The number of charges.** Let the device hold $M$ independent trap sites, each filled with probability $p=N/M$. The probability of $n$ filled sites is

$$
\binom{M}{n}p^n(1-p)^{M-n}=\frac{M(M-1)\cdots(M-n+1)}{M^n}\,\frac{N^n}{n!}\left(1-\frac NM\right)^{M-n}.
$$

For $M\to\infty$ at fixed $N$ and $n$, the first fraction tends to 1 and the last factor to $e^{-N}$. This leaves the Poisson law $P_n=e^{-N}N^n/n!$.

**The sum of $n$ steps.** One step has density $g_1(v)=e^{-v/\eta}/\eta$. The claim for $n$ steps is

$$
g_n(v)=\frac{v^{n-1}e^{-v/\eta}}{\eta^n(n-1)!}. \tag{2}
$$

It holds for $n=1$. If it holds for $n$, adding an independent step gives

$$
g_{n+1}(v)=\int_0^v \frac{e^{-(v-y)/\eta}}{\eta}\,\frac{y^{n-1}e^{-y/\eta}}{\eta^n(n-1)!}\,dy
=\frac{e^{-v/\eta}}{\eta^{n+1}(n-1)!}\int_0^v y^{n-1}dy=\frac{v^n e^{-v/\eta}}{\eta^{n+1}n!},
$$

because the two exponentials multiply to a factor independent of $y$. This is (2) with $n+1$ in place of $n$.

**The sum over $n$.** With $n=0$ the shift is zero, which contributes $e^{-N}\delta(v)$. The other terms, with $n=m+1$ and $x=Nv/\eta$, give

$$
\sum_{n\ge1}P_n g_n(v)=e^{-N-v/\eta}\sum_{m\ge0}\frac{N^{m+1}v^m}{\eta^{m+1}(m+1)!\,m!}
=\frac N\eta\,e^{-N-v/\eta}\sum_{m\ge0}\frac{x^m}{m!(m+1)!}. \tag{3}
$$

The Bessel series is $I_1(z)=\sum_m (z/2)^{2m+1}/[m!(m+1)!]$. At $z=2\sqrt x$ each term is $\sqrt x\,x^m/[m!(m+1)!]$, so the last sum in (3) equals $I_1(2\sqrt x)/\sqrt x$. The prefactor becomes

$$
\frac{N}{\eta\sqrt x}=\frac N\eta\sqrt{\frac{\eta}{Nv}}=\sqrt{\frac{N}{\eta v}},
$$

which is (1).

## Second derivation: following the device during stress

Now let charges arrive one at a time, at a rate that may change with time but not with the shift already present. Let $N$ be the time integral of this rate, so that it serves as a clock. The probability of capture during $dN$ is $dN$. No Poisson law is put in.

The probability $P_0$ of having captured nothing obeys $dP_0/dN=-P_0$ with $P_0(0)=1$, so $P_0=e^{-N}$. This is the delta peak.

Measure the shift in units of the mean step, $u=v/\eta$, and let $r(u,N)$ be the regular density in $u$. It loses devices that capture another charge. It gains devices arriving from zero shift and from smaller non-zero shifts $y$:

$$
\frac{\partial r}{\partial N}=-r+e^{-N}e^{-u}+\int_0^u e^{-(u-y)}r(y,N)\,dy,\qquad r(u,0)=0. \tag{4}
$$

Write $r=e^{-N-u}g$. The left side is $e^{-N-u}(\partial_N g-g)$, whose second part cancels the loss term. In the integral, $e^{-(u-y)}e^{-N-y}=e^{-N-u}$. Dividing by this common factor leaves

$$
\frac{\partial g}{\partial N}=G,\qquad G(u,N)=1+\int_0^u g(y,N)\,dy .
$$

By definition $\partial_u G=g$, and therefore

$$
\frac{\partial^2G}{\partial N\,\partial u}=G,\qquad G(0,N)=1,\qquad G(u,0)=1. \tag{5}
$$

The second boundary value follows from $g(u,0)=0$. Equation and boundary values keep their form when $u$ is multiplied and $N$ divided by the same number, which suggests $G=\phi(x)$ with $x=Nu$. Then $\partial_uG=N\phi'$, and differentiating with respect to $N$ gives

$$
\phi'+x\phi''=\phi,\qquad \phi(0)=1.
$$

Inserting $\phi=\sum_m c_mx^m$ gives $(m+1)^2c_{m+1}=c_m$, so $c_m=1/(m!)^2$ and $\phi=I_0(2\sqrt x)$.

No other solution that is bounded on every finite rectangle exists. The difference $D$ of two solutions vanishes on both axes and satisfies $D=\int_0^N\!\int_0^u D$. If $|D|\le C$ on a rectangle, inserting this bound $k$ times gives $|D|\le C(uN)^k/(k!)^2$, which tends to zero.

Since $dI_0(z)/dz=I_1(z)$ and $dz/dx=1/\sqrt x$,

$$
g=\frac{\partial G}{\partial u}=N\,\frac{I_1(2\sqrt{Nu})}{\sqrt{Nu}}=\sqrt{\frac Nu}\;I_1(2\sqrt{Nu}).
$$

The density in $v$ is $r/\eta$, and $\sqrt{N/u}/\eta=\sqrt{N/(\eta v)}$. This is again (1).

## What each derivation assumes

The first derivation needs the distribution of the number of charges at reading and says nothing about how they arrived. It therefore also covers recovery. If each captured charge is independently lost with probability $\rho$ before reading, the probability of $n$ remaining charges is

$$
\sum_{j\ge0}e^{-N}\frac{N^{n+j}}{(n+j)!}\binom{n+j}{n}(1-\rho)^n\rho^j
=e^{-N}\frac{[N(1-\rho)]^n}{n!}\sum_{j\ge0}\frac{(N\rho)^j}{j!}
=e^{-N(1-\rho)}\frac{[N(1-\rho)]^n}{n!}.
$$

Result (1) survives with $N$ replaced by $N(1-\rho)$. A finite number of sites is just as easy to treat: the Poisson weights in (3) become binomial ones.

The second derivation assumes a history: single captures, no losses, and a rate blind to the present shift. In return it reaches (1), with the weight $e^{-N}$ of the peak, without taking the Poisson law as input, and shows where (1) fails if captured charge weakens the field that drives capture. If the rate depends on $u$, it must stand inside the integral of (4), and the reduction to (5) is lost. If it depends only on the number of charges held, the count is no longer Poisson, but the density remains a sum of the laws (2) with new weights. Both derivations need steps that are exponential, independent of each other and of equal mean.

## Moments, shape and limits

Averaging $e^{-sV}$ over one step gives $1/(1+\eta s)$. Summing over the Poisson number gives

$$
\ln\langle e^{-sV}\rangle=N\left(\frac1{1+\eta s}-1\right)=N\sum_{r\ge1}(-\eta s)^r .
$$

Cumulants are defined by $\ln\langle e^{-sV}\rangle=\sum_r\kappa_r(-s)^r/r!$, so $\kappa_r=N\,r!\,\eta^r$. Hence

$$
\langle V\rangle=N\eta,\qquad \sigma^2=2N\eta^2,\qquad \text{skewness}=\frac{6N}{(2N)^{3/2}}=\frac3{\sqrt{2N}} .
$$

Half of the variance comes from the number of charges and half from the unequal steps. Solving for the parameters gives $\eta=\sigma^2/(2\langle V\rangle)$ and $N=2\langle V\rangle^2/\sigma^2$. The share $e^{-N}$ of unshifted devices is then a separate check on the model, but a weak one: any other step law with the same mean and variance returns the same $N$ and passes it. In the example below, 14 sites in place of infinitely many give a share of 4.4 % against 4.5 % from the fitted $N$, while a spread of trap depth gives 6.1 % against 7.6 %.

For $N\ll1$, and for shifts with $Nv/\eta\ll1$, the regular part reduces to $(N/\eta)e^{-v/\eta}$, the law of a single step. For $N\to\infty$ the scaled cumulants $\kappa_r/\sigma^r=r!\,2^{-r/2}N^{1-r/2}$ vanish for $r>2$, so the centre of the distribution becomes Gaussian.

At $v\to0^+$ the regular density is $Ne^{-N}/\eta$. Differentiating the series (3), written in $u$, gives

$$
\frac{\partial r}{\partial u}=Ne^{-N-u}\sum_{m\ge0}\frac{(Nu)^m}{m!(m+1)!}\left[\frac N{m+2}-1\right].
$$

For $N\le2$ no bracket is positive and the regular part falls everywhere. For $N>2$ the brackets are positive up to some order $m_0$ and not positive beyond it. Divided by $u^{m_0}$, the sum decreases steadily from a positive to a negative value, so there is one maximum.

For $Nv/\eta\gg1$, $I_1(z)\approx e^z(2\pi z)^{-1/2}[1-3/(8z)]$ with $z=2\sqrt{Nv/\eta}$. The exponents combine into a square:

$$
f(v)\approx\frac{N^{1/4}}{2\sqrt\pi\,\eta^{1/4}v^{3/4}}\;e^{-\left(\sqrt{v/\eta}-\sqrt N\right)^2}\left[1-\frac{3}{16\sqrt{Nv/\eta}}\right]. \tag{6}
$$

For small $N$ the condition asks for shifts well beyond $\eta/N$; at $N=0.01$ and $v=10\eta$, (6) is still 16 % too high. The leading term of the exponent is linear in $v$, while that of a Gaussian is quadratic. At fixed $N$ the far tail is therefore much heavier than Gaussian.

## A small high-k pFET

Take a gate 50 nm wide and 28 nm long, of area $A=1400\ \mathrm{nm^2}$, on 0.8 nm of SiO$_2$ and 1.8 nm of HfO$_2$ with relative permittivities 3.9 and 18. The equivalent oxide thickness is

$$
t=0.8+1.8\times\frac{3.9}{18}=1.19\ \mathrm{nm}.
$$

A hole spread as a sheet at the channel interface shifts the threshold by $qt/(3.9\,\varepsilon_0A)=3.94$ mV. At a distance $d$ from the channel, within the SiO$_2$, the shift is smaller by the factor $1-d/t$. This factor falls to 0.328 at the far side of the SiO$_2$, and its mean over a uniform depth is 0.664. A rough factor 2 accounts for the concentration of current in percolation paths. Thus

$$
\eta=2\times3.944\times0.664=5.24\ \mathrm{mV}.
$$

With $2\times10^{11}\ \mathrm{cm^{-2}}$ captured holes, $N=2\times10^{11}\times1.4\times10^{-11}=2.80$. The mean shift is $2.80\times5.24=14.7$ mV and the standard deviation $\sqrt{5.60}\times5.24=12.4$ mV.

The zero peak holds $e^{-2.80}=6.1\,\%$ of the devices. Since $N>2$, the regular part has an interior maximum, at 5.45 mV. At 20 mV the Bessel argument is 6.54 and the density is 0.0221 per mV. The largest contribution there, 0.0068 per mV, comes from devices with three charges.

The model gives $P(V>50\ \mathrm{mV})=1.5\,\%$, where a Gaussian of equal mean and variance gives 0.22 %. One device in a million exceeds 128 mV; the Gaussian would put this point at 74 mV. A margin on the shift alone, set from mean and variance with Gaussian quantiles, would thus be far too small under this model. A margin on the threshold itself also contains its spread before stress, of the order of tens of mV in gates this small. Adding an independent Gaussian spread of 20 mV puts the one-in-a-million point at 154 mV against 126 mV for a Gaussian of the total variance; with 40 mV the values are 222 and 214 mV.

Two tests bear on these tail values. A numerical convolution on a lattice of spacing $\eta/200$, which uses the single-step law and not (1), agrees with both tail probabilities within 0.1 %. A lattice solution of the capture equation (4), with spacing $\eta/25$, agrees within 1 %.

The zero peak is harder to see than its weight suggests. Another 3.4 % of the devices have true shifts between 0 and 1 mV. A reading that cannot resolve 1 mV merges them with the 6.1 %, and $N$ inferred from the apparent peak comes out too small.

## How far real devices move these numbers

The inputs are rough values for a pFET of the 28 nm class under negative-bias stress. The width is at the small end for such a technology, which makes $\eta$ large, and the overdrive of 0.80 V represents accelerated stress rather than normal use. Divided by the equivalent oxide thickness it gives 6.7 MV/cm in the SiO$_2$, 0.45 of a rough breakdown field of 15 MV/cm. This estimate leaves out the depletion charge, which raises the field, and the inversion-layer thickness, which lowers it. For channel doping from $10^{17}$ to $3\times10^{18}\ \mathrm{cm^{-3}}$ and an oxide-equivalent inversion-layer thickness of up to 0.4 nm, the field lies between about 5.5 and 9.6 MV/cm. Real devices depart from this example in several ways. The table gives the tail probability with one change made, divided by the model value. In the last two rows, $N=2.80$ is the mean count expected without feedback, or before recovery, so the mean shift falls as well. Recovery keeps the form (1) and only lowers $N$ if the chance of loss does not depend on the size of the step. In real stacks loss depends on trap depth, which also sets the step, so the step law changes too. The feedback row lets the whole threshold shift, percolation enhancement included, reduce the overdrive. If each hole reduces it only by the mean sheet value $\eta/2=2.62$ mV, the ratios are 0.93 and 0.79 instead.

| Change | at 50 mV | at 128 mV |
|---|---:|---:|
| 14 sites, each filled with probability 0.20 | 0.78 | 0.31 |
| uniform trap depth, same mean step | 1.26 | 5.3 |
| lognormal steps, same mean and variance | 1.11 | 75 |
| gate area spread of 5 % | 1.01 | 1.17 |
| capture rate $\propto(1-V/0.80\ \mathrm{V})^3$ | 0.79 | 0.28 |
| 10 % recovery before reading | 0.73 | 0.54 |

At 50 mV, each change taken alone leaves the probability between 1.1 % and 1.9 %. At 128 mV the spread runs from 0.28 of the model value to 75 times it. The far tail needs many charges and rare large steps together. Under (1), devices beyond 128 mV hold about nine charges on average and their largest step is near $8\eta$; removing all steps above $8\eta$ halves this tail. A lognormal law falls more slowly than any exponential, so two step laws with the same mean and variance, hardly distinguishable at 50 mV, disagree strongly at one in a million. Depth acts in the same direction: holes next to the channel have a mean step of $\eta/0.664\approx1.5\,\eta$, and the quarter of the depth range nearest the channel supplies about 63 % of the shift in the far tail, against 34 % of the mean shift. Part of the table entry comes simply from the larger variance that the depth spread brings: form (1) with mean and variance matched to it already gives 1.20 and 2.4.

The finite number of sites also biases the extraction of parameters. For filling probability $p$ the number of charges has variance $N(1-p)$, so $\sigma^2=N\eta^2+N(1-p)\eta^2=N\eta^2(2-p)$. The estimate $\sigma^2/(2\langle V\rangle)$ then returns $\eta(1-p/2)$, which is 10 % too low for $p=0.20$.

For this example, with $N$ and $\eta$ taken as given, (1) gives probabilities near one per cent to within a factor of about 2.4 for the single changes of the table and the two combinations that follow. Finite sites, feedback and recovery together give 0.7 % at 50 mV, and depth spread with lognormal steps gives 2.0 %. Larger departures go beyond this factor: in the first combination, an exponent of 6 in place of 3 gives 0.57 %, 7 sites in place of 14 give 0.55 %, and 30 % recovery gives 0.34 %. Most of this is a change of mean and variance; with $N$ and $\eta$ fitted to the moments of the shifts at reading, (1) reproduces the 50 mV tail of these cases within about 10 %, and within about 25 % when finite sites, feedback, recovery, depth spread and lognormal steps act together. The absolute values depend strongly on $\eta$: a percolation factor of 1.5 or 2.5 in place of 2 gives 0.24 % or 4.4 %, so $\eta$ must be measured rather than estimated. Using (1) at one in a million requires separate evidence that single steps remain exponential, with one common mean, out to many times $\eta$. The numerical output below lists the inputs, the values of the example and the table entries; the field range, the combined cases, the make-up of the far tail, the feedback through the charge count, the added spread before stress and the zero-peak comparison with fitted $N$ are not part of it.

## Numbers as computed

```
gate width, length: 50, 28 nm
gate area: 1400 nm^2
SiO2, HfO2 thickness: 0.8, 1.8 nm
relative permittivities: 3.9, 18.0
equivalent oxide thickness: 1.190 nm
captured holes: 2.0e+11 cm^-2
charge-sheet step at channel: 3.944 mV
depth weight, minimum and mean: 0.328, 0.664
percolation factor: 2.0
mean step eta: 5.236 mV
mean count N: 2.800
mean shift: 14.66 mV
standard deviation: 12.39 mV
skewness, excess kurtosis: 1.268, 2.143
weight of zero peak: 0.06081
weight of regular part: 0.93919
regular density at 0+: 0.03252 per mV
regular density maximum at: 5.450 mV
density at maximum: 0.03864 per mV
v=10 mV: Bessel argument 4.625, density 0.035929 per mV
v=20 mV: Bessel argument 6.541, density 0.022142 per mV
v=50 mV: Bessel argument 10.341, density 0.001659 per mV
terms n=1..8 at 20 mV (1e-3 per mV): 0.713 3.815 6.799 6.060 3.240 1.155 0.294 0.056
sum of these terms: 22.133 1e-3 per mV
simulated devices: 400000
simulated zero share: 0.06068
eta, N from simulated moments: 5.225 mV, 2.801
exact/leading density at v=200 eta: 0.99202
P(V > 50 mV): 0.01541
same, Gaussian: 2.173e-03
shift exceeded with probability 1e-06: 128.3 mV
same, Gaussian: 73.6 mV
tail with neglected effect / model tail, at 50 and 128.3 mV:
  14 sites, filling 0.20: 0.777, 0.314
  depth spread in interlayer: 1.256, 5.263
  lognormal steps: 1.114, 75.286
  area spread 5 %: 1.007, 1.169
  field feedback, power 3: 0.789, 0.283
  recovery 10 %: 0.725, 0.537
stress overdrive: 0.80 V
interlayer field: 6.72 MV/cm
rough breakdown field (input): 15 MV/cm
field / breakdown field: 0.45
P(0 < V < 1 mV): 0.03366
```
